# Davidson and Lanczos iterations can miss the lowest roots by symmetry: test program

```python
"""
Result under test, in exact arithmetic: a Davidson search with diagonal
preconditioner stays in the symmetry sector of its guess if the diagonal D of the
matrix H commutes with the symmetry operations; it can leave the sector if D does
not. Single-vector Lanczos holds at most one vector per eigenspace. Generic blocks
at least as wide as the degeneracy, or runs in every sector, remove these symmetry
obstacles, but do not by themselves guarantee convergence to the lowest roots.

H: singlet CIS matrix of the BF molecule (RHF/6-31G), in hartree.
Configurations are products (occupied orbital i -> virtual orbital a).
Sectors are defined by projectors built from rotations and mirrors that act on the
atomic orbitals. Reference roots come from full diagonalization of H.
"""
import numpy as np
from scipy.linalg import eigh, block_diag
from scipy.constants import value
from pyscf import gto, scf, ao2mo
from pyscf.tdscf.rhf import get_ab

EV = value("Hartree energy in eV")
TOL = 1e-6          # residual norm for convergence, hartree
rng = np.random.default_rng(7)

# ---------- molecule, aligned orbitals, CIS matrix ----------
bond = 1.25
mol = gto.M(atom=[["B", (0, 0, 0)], ["F", (0, 0, bond)]], basis="6-31g",
            unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged
overlap, fock = mol.intor("int1e_ovlp"), mf.get_fock()
kind = [label[3] for label in mol.ao_labels(fmt=None)]
ao_x = [k for k, m in enumerate(kind) if m == "x"]
ao_y = [k for k, m in enumerate(kind) if m == "y"]
ao_s = [k for k, m in enumerate(kind) if m not in ("x", "y")]

occ_c, vir_c, occ_e, vir_e = [], [], [], []
for indices, filled in ((ao_s, 5), (ao_x, 1), (ao_y, 1)):
    block = np.ix_(indices, indices)
    energy, coef = eigh(fock[block], overlap[block])
    full = np.zeros((mol.nao, len(indices)))
    full[indices] = coef
    occ_c.append(full[:, :filled])
    vir_c.append(full[:, filled:])
    occ_e.append(energy[:filled])
    vir_e.append(energy[filled:])
n_sigma_vir = vir_c[0].shape[1]
occ_c, vir_c = np.hstack(occ_c), np.hstack(vir_c)
occ_e, vir_e = np.concatenate(occ_e), np.concatenate(vir_e)
n_occ, n_vir = len(occ_e), len(vir_e)
n_mo, dim = n_occ + n_vir, n_occ * n_vir
eri = ao2mo.kernel(mol, np.hstack([occ_c, vir_c]), compact=False)
eri = eri.reshape(n_mo, n_mo, n_mo, n_mo)
o, v = slice(0, n_occ), slice(n_occ, n_mo)
H = (2 * eri[o, v, o, v] - eri[o, o, v, v].transpose(0, 2, 1, 3)).reshape(dim, dim)
H = H + np.diag((vir_e[None, :] - occ_e[:, None]).ravel())
H = (H + H.T) / 2
diag = np.diag(H).copy()
roots, states = np.linalg.eigh(H)

# the same spectrum from the library's own matrix in its own orbitals
library_matrix = get_ab(mf)[0].reshape(dim, dim)
assert np.allclose(np.linalg.eigvalsh(library_matrix), roots, atol=1e-5)
assert roots[1] - roots[0] < 1e-8 and roots[2] - roots[1] > 1e-3


# ---------- symmetry operations on the configurations ----------
def plane_operation(m):
    """Configuration matrix of a 2x2 operation m in the xy plane."""
    t = np.eye(mol.nao)
    for p, q in zip(ao_x, ao_y):
        t[np.ix_([p, q], [p, q])] = m
    r_occ = occ_c.T @ overlap @ t @ occ_c
    r_vir = vir_c.T @ overlap @ t @ vir_c
    return np.kron(r_occ, r_vir)


def turn(degrees):
    a = np.radians(degrees)
    return np.array([[np.cos(a), -np.sin(a)], [np.sin(a), np.cos(a)]])


def commutator(a, b):
    return np.abs(a @ b - b @ a).max()


one = np.eye(dim)
quarter = plane_operation(turn(90))
turn30 = plane_operation(turn(30))
flip_x = plane_operation(np.diag([-1.0, 1.0]))
flip_y = plane_operation(np.diag([1.0, -1.0]))
D = np.diag(diag)
for operation in (quarter, flip_x, flip_y):
    size = np.abs(operation)
    assert np.max(size * np.abs(1 - size)) < 1e-6      # signed permutation
    assert commutator(H, operation) < 1e-7
    assert commutator(D, operation) < 1e-7
assert commutator(H, turn30) < 1e-7
assert commutator(D, turn30) > 1e-3

turn_even = (one + quarter + quarter @ quarter + quarter @ quarter @ quarter) / 4
P_sigma_plus = turn_even @ (one + flip_x) / 2
P_sigma_minus = turn_even @ (one - flip_x) / 2
P_pi_x = (one - flip_x) @ (one + flip_y) / 4


def sector_roots(projector):
    weight, vectors = np.linalg.eigh((projector + projector.T) / 2)
    inside = vectors[:, weight > 0.5]
    return np.linalg.eigvalsh(inside.T @ H @ inside)


def outside(projector, basis):
    """Largest norm of the part of a search vector outside the sector."""
    return np.linalg.norm(basis - projector @ basis, axis=0).max()


# ---------- the two iterations ----------
def davidson(matrix, guesses, n_roots, max_cycles=300):
    """Returns Ritz values, Ritz vectors, search basis, largest residual."""
    d = np.diag(matrix)
    basis = np.linalg.qr(guesses)[0]
    for _ in range(max_cycles):
        ritz, coef = np.linalg.eigh(basis.T @ matrix @ basis)
        k = min(n_roots, len(ritz))
        ritz, vectors = ritz[:k], basis @ coef[:, :k]
        residual = matrix @ vectors - vectors * ritz
        norms = np.linalg.norm(residual, axis=0)
        added = False
        for r in np.flatnonzero(norms > TOL):
            gap = d - ritz[r]
            gap = np.where(np.abs(gap) < 1e-4, 1e-4, gap)
            new = residual[:, r] / gap
            new /= np.linalg.norm(new)
            new -= basis @ (basis.T @ new)
            length = np.linalg.norm(new)
            if length > 1e-6 and basis.shape[1] < dim:
                new /= length
                new -= basis @ (basis.T @ new)
                new /= np.linalg.norm(new)
                basis = np.column_stack([basis, new])
                added = True
        if not added:
            break
    assert norms.max() <= TOL and k == n_roots
    return ritz, vectors, basis, norms.max()


def krylov_basis(start):
    """Fully reorthogonalized (block) Lanczos basis, as large as fits."""
    basis = np.linalg.qr(start)[0]
    width = basis.shape[1]
    while basis.shape[1] + width <= dim:
        new = H @ basis[:, -width:]
        for _ in range(3):
            new = np.linalg.qr(new - basis @ (basis.T @ new))[0]
        basis = np.hstack([basis, new])
    return basis


def krylov_ritz(basis, size, count):
    q = basis[:, :size]
    ritz, coef = np.linalg.eigh(q.T @ H @ q)
    x = q @ coef[:, :count]
    return ritz, np.linalg.norm(H @ x - x * ritz[:count], axis=0).max()


# ---------- failure 1: guess of the wrong symmetry ----------
is_sigma_sigma = np.zeros((n_occ, n_vir), bool)
is_sigma_sigma[:5, :n_sigma_vir] = True
candidates = np.flatnonzero(is_sigma_sigma.ravel())
start_sigma = candidates[np.argmin(diag[candidates])]
e_sig, _, b_sig, res_sig = davidson(H, one[:, [start_sigma]], 1)
leak_sig = outside(P_sigma_plus, b_sig)
assert leak_sig < 1e-5
assert abs(e_sig[0] - sector_roots(P_sigma_plus)[0]) < 1e-8
assert e_sig[0] > roots[0] + 1e-3

# ---------- failure 2: guess with one partner type only ----------
candidates = np.flatnonzero(np.diag(P_pi_x) > 0.5)
start_pi = candidates[np.argmin(diag[candidates])]
assert diag[start_pi] - diag.min() < 1e-9     # the usual lowest-diagonal guess
e_pi, _, b_pi, res_pi = davidson(H, one[:, [start_pi]], 3)
leak_pi = outside(P_pi_x, b_pi)
assert leak_pi < 1e-5
assert np.allclose(e_pi, sector_roots(P_pi_x)[:3], atol=1e-8)
assert abs(e_pi[0] - roots[0]) < 1e-8 and e_pi[1] > roots[1] + 1e-3
skipped = int(np.sum(roots < e_pi[2] - 1e-6)) - 2

# ---------- one generic vector: Davidson against Lanczos ----------
generic = rng.standard_normal((dim, 1))
e_gen, _, b_gen, _ = davidson(H, generic, 2)
assert np.allclose(e_gen, roots[:2], atol=1e-8)

single = krylov_basis(generic)
step_one = next(k for k in range(2, dim + 1) if krylov_ritz(single, k, 1)[1] < TOL)
ritz_one = krylov_ritz(single, step_one, 1)[0]
content = np.linalg.svd(states[:, :2].T @ single[:, :step_one], compute_uv=False)
assert abs(ritz_one[0] - roots[0]) < 1e-8
assert ritz_one[1] > roots[1] + 1e-3
assert content[0] > 0.999 and content[1] < 1e-4
step_copy = next(k for k in range(step_one, dim + 1)
                 if krylov_ritz(single, k, 1)[0][1] - roots[0] < 1e-6)
assert step_copy > step_one

double = krylov_basis(rng.standard_normal((dim, 2)))
size_two = next(k for k in range(4, dim, 2) if krylov_ritz(double, k, 2)[1] < TOL)
ritz_two = krylov_ritz(double, size_two, 2)[0]
assert np.allclose(ritz_two[:2], roots[:2], atol=1e-8)

# ---------- when the diagonal breaks the symmetry ----------
weights = np.diag(P_sigma_minus)
candidates = np.flatnonzero(weights > 0.25)
seed = candidates[np.argmin(diag[candidates])]
guess_minus = P_sigma_minus[:, [seed]] / np.linalg.norm(P_sigma_minus[:, seed])
e_min, _, b_min, _ = davidson(H, guess_minus, 1)
leak_min = outside(P_sigma_minus, b_min)
assert leak_min < 1e-5
assert abs(e_min[0] - sector_roots(P_sigma_minus)[0]) < 1e-8

tilt = 20.0
n_pi_vir = (n_vir - n_sigma_vir) // 2
tilt_vir = block_diag(np.eye(n_sigma_vir), np.kron(turn(tilt), np.eye(n_pi_vir)))
change = np.kron(np.eye(n_occ), tilt_vir)
H_tilt = change.T @ H @ change
H_tilt = (H_tilt + H_tilt.T) / 2
assert np.allclose(np.linalg.eigvalsh(H_tilt), roots, atol=1e-9)
flip_tilt = change.T @ flip_x @ change
broken = commutator(np.diag(np.diag(H_tilt)), flip_tilt)
e_tilt, x_tilt, b_tilt, _ = davidson(H_tilt, change.T @ guess_minus, 1)
leak_tilt = outside(change.T @ P_sigma_minus @ change, b_tilt)
final_minus = np.linalg.norm(P_sigma_minus @ change @ x_tilt) ** 2
assert broken > 1e-3 and leak_tilt > 1e-3

# ---------- cures ----------
n_wanted = 6
lowest = np.argsort(diag)[:n_wanted]
e_plain = davidson(H, one[:, lowest], n_wanted)[0]
noise = 0.01 * rng.standard_normal((dim, n_wanted))
e_noisy, _, b_noisy, _ = davidson(H, one[:, lowest] + noise, n_wanted)
assert np.allclose(e_noisy, roots[:n_wanted], atol=1e-8)

merged, ceilings = [], []
for sign_x in (1, -1):
    for sign_y in (1, -1):
        P = (one + sign_x * flip_x) @ (one + sign_y * flip_y) / 4
        members = np.flatnonzero(np.diag(P) > 0.5)
        chosen = members[np.argsort(diag[members])[:3]]
        mixed = one[:, chosen] + 0.01 * rng.standard_normal((dim, 3))
        found = davidson(H, P @ mixed, 3)[0]
        merged.extend(found)
        ceilings.append(found[-1])
merged = np.sort(merged)
complete = merged[merged <= min(ceilings) + 1e-6]
assert len(complete) >= 3
assert np.allclose(complete, roots[:len(complete)], atol=1e-8)
assert np.sum(roots <= min(ceilings) + 1e-6) == len(complete)


# ---------- report ----------
def ev(values):
    return " ".join(f"{x * EV:.4f}" for x in np.atleast_1d(values))


print(f"BF bond length: {bond:.2f} angstrom")
print(f"RHF/6-31G total energy: {mf.e_tot:.6f} hartree")
print(f"hartree in eV: {EV:.6f}")
print(f"occupied, virtual orbitals: {n_occ}, {n_vir}")
print(f"CIS dimension: {dim}")
print(f"residual tolerance: {TOL:.0e} hartree")
print("full diagonalization, lowest 10 roots (eV):")
print("  " + ev(roots[:5]))
print("  " + ev(roots[5:10]))
print(f"lowest Sigma+ root: {ev(sector_roots(P_sigma_plus)[0])} eV")
print(f"lowest Sigma- root: {ev(sector_roots(P_sigma_minus)[0])} eV")
print(f"max |[H, 90 deg turn]|: {commutator(H, quarter):.1e} hartree")
print(f"max |[D, 90 deg turn]|: {commutator(D, quarter):.1e} hartree")
print(f"max |[H, 30 deg turn]|: {commutator(H, turn30):.1e} hartree")
print(f"max |[D, 30 deg turn]|: {commutator(D, turn30):.4f} hartree")
print("Davidson, one sigma->sigma* guess, 1 root:")
print(f"  guess diagonal {ev(diag[start_sigma])} eV, root {ev(e_sig)} eV")
print(f"  residual {res_sig:.1e} hartree, outside norm {leak_sig:.1e}")
print(f"  error against lowest root: {ev(e_sig[0] - roots[0])} eV")
print("Davidson, one sigma->pi*x guess, 3 roots:")
print(f"  guess diagonal {ev(diag[start_pi])} eV")
print(f"  roots {ev(e_pi)} eV")
print(f"  residual {res_pi:.1e} hartree, outside norm {leak_pi:.1e}")
print(f"  roots skipped below the third one returned: {skipped}")
print("Davidson, one random vector, 2 roots:")
print(f"  roots {ev(e_gen)} eV, search dimension {b_gen.shape[1]}")
print("Lanczos, one random vector:")
print(f"  lowest root converged at dimension {step_one}")
print(f"  two lowest Ritz values there: {ev(ritz_one[:2])} eV")
print(f"  singular values on the Pi pair: {content[0]:.6f}, {content[1]:.1e}")
print(f"  second copy (rounding) at dimension {step_copy}")
print("Block Lanczos, two random vectors:")
print(f"  roots {ev(ritz_two[:2])} eV at dimension {size_two}")
print("Davidson from a Sigma- guess, aligned pi orbitals:")
print(f"  root {ev(e_min)} eV, outside norm {leak_min:.1e}")
print(f"Same guess, virtual pi orbitals turned by {tilt:.0f} deg:")
print(f"  max |[D, mirror]|: {broken:.4f} hartree")
print(f"  root {ev(e_tilt)} eV, outside norm {leak_tilt:.4f}")
print(f"  Sigma- weight of the final vector: {final_minus:.6f}")
print("Six lowest-diagonal guesses, no admixture (eV):")
print("  " + ev(e_plain))
print("Six guesses with random admixture 0.01 per entry (eV):")
print("  " + ev(e_noisy))
print(f"  search dimension {b_noisy.shape[1]}")
print("Four mirror sectors, 3 roots each, merged:")
print(f"  complete up to {ev(min(ceilings))} eV, {len(complete)} roots")
print("  " + ev(complete[:6]))
print("no test failed")
```

It prints:

```
BF bond length: 1.25 angstrom
RHF/6-31G total energy: -124.055453 hartree
hartree in eV: 27.211386
occupied, virtual orbitals: 7, 11
CIS dimension: 77
residual tolerance: 1e-06 hartree
full diagonalization, lowest 10 roots (eV):
  6.7543 6.7543 12.0984 13.8799 14.0376
  14.0376 16.9745 16.9745 17.1324 17.4823
lowest Sigma+ root: 12.0984 eV
lowest Sigma- root: 13.8799 eV
max |[H, 90 deg turn]|: 4.2e-15 hartree
max |[D, 90 deg turn]|: 4.2e-15 hartree
max |[H, 30 deg turn]|: 4.2e-15 hartree
max |[D, 30 deg turn]|: 0.0987 hartree
Davidson, one sigma->sigma* guess, 1 root:
  guess diagonal 12.3421 eV, root 12.0984 eV
  residual 8.6e-07 hartree, outside norm 5.8e-13
  error against lowest root: 5.3441 eV
Davidson, one sigma->pi*x guess, 3 roots:
  guess diagonal 7.0984 eV
  roots 6.7543 16.9745 17.4823 eV
  residual 2.5e-07 hartree, outside norm 2.3e-15
  roots skipped below the third one returned: 7
Davidson, one random vector, 2 roots:
  roots 6.7543 6.7543 eV, search dimension 54
Lanczos, one random vector:
  lowest root converged at dimension 41
  two lowest Ritz values there: 6.7543 12.0984 eV
  singular values on the Pi pair: 1.000000, 3.3e-11
  second copy (rounding) at dimension 62
Block Lanczos, two random vectors:
  roots 6.7543 6.7543 eV at dimension 64
Davidson from a Sigma- guess, aligned pi orbitals:
  root 13.8799 eV, outside norm 1.6e-10
Same guess, virtual pi orbitals turned by 20 deg:
  max |[D, mirror]|: 0.1122 hartree
  root 12.0984 eV, outside norm 0.9993
  Sigma- weight of the final vector: 0.000000
Six lowest-diagonal guesses, no admixture (eV):
  6.7543 6.7543 12.0984 13.8799 14.0376 14.0376
Six guesses with random admixture 0.01 per entry (eV):
  6.7543 6.7543 12.0984 13.8799 14.0376 14.0376
  search dimension 47
Four mirror sectors, 3 roots each, merged:
  complete up to 17.1324 eV, 9 roots
  6.7543 6.7543 12.0984 13.8799 14.0376 14.0376
no test failed
```
